# Percolation estimate of hopping conductivity between random traps: a program that tests the result

```python
"""
Result under test: for random sites of density n with amplitude decay length a,
the ohmic hopping conductivity at high temperature varies as
    sigma ~ exp[-C/(a n^(1/3))],  C = 2 r_c n^(1/3), about 1.73,
where r_c is the link length at which an infinite cluster first forms.
Scaled lengths below are in units of n^(-1/3); x = 2/(a n^(1/3)), so that a
link of scaled length r has the relative conductance exp(-x r).
S is the scaled network conductivity: sigma = G0 n^(1/3) S, with G0 the
conductance of a link extrapolated to zero length.
nu is the correlation-length exponent of percolation in three dimensions.
Site energies are uniform over a full width W; the resistor networks, and the
conductivity and current density found from them, leave this spread out.
Traps are sparsely filled.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import gamma

rng = np.random.default_rng(20417)
C_LAW = 1.73          # coefficient under test
NU = 0.88             # exponent under test

# ---------- example inputs (round values, rough SiCOH regime) ----------
density_cm3 = 3.0e19
trap_depth_eV = 1.5
mass_ratio = 0.5
activation_eV = 0.3
width_eV = 0.1
attempt_rate = 1.0e12
temperature = 400.0
room_temperature = 300.0
permittivity = 3.0
film_nm = 500.0
test_field = 0.001        # MV/cm
working_field = 0.3       # MV/cm
breakdown_field = 5.0     # MV/cm, rough
band_mobility = 1.0       # cm2/Vs, rough

k_eV = const.k / const.e
kT = k_eV * temperature
mass = mass_ratio * const.m_e
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18   # eV nm^2


def decay_length(depth_eV):
    """Amplitude decay length in nm of a state bound by depth_eV."""
    return np.sqrt(kinetic / depth_eV)


a_nm = decay_length(trap_depth_eV)
spacing_nm = (density_cm3 * 1e-21) ** (-1 / 3)
x_example = 2 * spacing_nm / a_nm
x_double = x_example / 2 ** (1 / 3)      # same a, doubled density

# ---------- tunnelling: splitting of two equal wells ----------
step = 0.005
grid = np.arange(-600, 601) * step


def double_well(separation):
    inside = np.abs(np.abs(grid) - separation / 2) < 0.1525
    diagonal = 2 * kinetic / step**2 - 3.0 * inside
    off = np.full(grid.size - 1, -kinetic / step**2)
    levels = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select='i', select_range=(0, 1))
    return -levels.mean(), levels[1] - levels[0]


bound_1, split_1 = double_well(1.5)
bound_2, split_2 = double_well(2.0)
a_from_splitting = 2 * 0.5 / np.log((split_1 / split_2) ** 2)
a_from_depth = decay_length(0.5 * (bound_1 + bound_2))
assert abs(a_from_splitting / a_from_depth - 1) < 0.02

# ---------- percolation thresholds of periodic samples ----------


def wraps(i, j, crosses, count):
    """True if a cluster closes on itself around the x direction.

    Two copies of the sample are joined end to end; a cluster that winds
    once connects a site with its own copy.
    """
    jump = count * crosses
    rows = np.concatenate((i, i + count))
    cols = np.concatenate((j + jump, j + count - jump))
    graph = coo_matrix((np.ones(rows.size), (rows, cols)),
                       shape=(2 * count, 2 * count))
    labels = connected_components(graph, directed=False)[1]
    return bool(np.any(labels[:count] == labels[count:]))


def threshold(cost, i, j, crosses, count):
    low, high = 0.6, 1.2
    keep = cost < high
    assert wraps(i[keep], j[keep], crosses[keep], count)
    for _ in range(12):
        middle = 0.5 * (low + high)
        keep = cost < middle
        if wraps(i[keep], j[keep], crosses[keep], count):
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def sample_thresholds(edge, samples, energy_scales=()):
    count = edge**3
    results = []
    for _ in range(samples):
        sites = rng.random((count, 3)) * edge
        pairs = cKDTree(sites, boxsize=edge).query_pairs(
            1.26, output_type='ndarray')
        i, j = pairs[:, 0].astype(np.int64), pairs[:, 1].astype(np.int64)
        delta = sites[i] - sites[j]
        image = np.round(delta / edge)
        length = np.linalg.norm(delta - edge * image, axis=1)
        crosses = (image[:, 0] != 0).astype(np.int64)
        row = [threshold(length, i, j, crosses, count)]
        if energy_scales:
            energy = rng.random(count) - 0.5
            upper = np.maximum(energy[i], energy[j])
            for scale in energy_scales:
                row.append(threshold(length + scale * upper,
                                     i, j, crosses, count))
        results.append(row)
    return np.array(results)


small_scale = 0.03
example_scale = (width_eV / kT) / x_example
small = sample_thresholds(8, 300, (small_scale, example_scale))
large = sample_thresholds(16, 150)
mean_s, width_s = small[:, 0].mean(), small[:, 0].std(ddof=1)
mean_l, width_l = large[:, 0].mean(), large[:, 0].std(ddof=1)
rc_mc = (mean_l * width_s - mean_s * width_l) / (width_s - width_l)
rc_error = np.hypot(width_s * width_l / np.sqrt(len(large)),
                    width_l * width_s / np.sqrt(len(small)))
rc_error /= width_s - width_l
C_mc = 2 * rc_mc
nu_mc = np.log(2) / np.log(width_s / width_l)
assert abs(C_mc - C_LAW) < 0.03      # sampling error and small cells
assert abs(nu_mc - NU) < 0.25        # sampling error of two widths

# Small energy spread: threshold rises by the mean of the larger energy, W/6.
shift_small = (small[:, 1] - small[:, 0]) / small_scale
energy_coefficient = shift_small.mean()
energy_error = shift_small.std(ddof=1) / np.sqrt(len(small))
assert abs(energy_coefficient - 1 / 6) < 0.06
disorder_shift = x_example * (small[:, 2] - small[:, 0]).mean()

# Mean nearest-neighbour distance, a tempting but wrong control length.
nearest_formula = gamma(4 / 3) * (4 * np.pi / 3) ** (-1 / 3)
cloud = rng.random((27000, 3)) * 30
nearest_mc = cKDTree(cloud, boxsize=30).query(cloud, k=2)[0][:, 1].mean()
assert abs(nearest_mc - nearest_formula) < 0.01

# ---------- full resistor network, Kirchhoff's equations ----------
network_count = 800
network_edge = network_count ** (1 / 3)


def solve_network(length, along, x):
    """Return ln S and the power-weighted mean hop length."""
    link = np.exp(-x * length)
    np.fill_diagonal(link, 0.0)
    laplacian = np.diag(link.sum(axis=1)) - link
    source = (link * along).sum(axis=1)
    potential = np.zeros(network_count)
    potential[1:] = np.linalg.solve(laplacian[1:, 1:], source[1:])
    drop = potential[:, None] - potential[None, :] - along
    power = link * drop**2
    total = power.sum()
    return (np.log(0.5 * total / network_count),
            (power * length).sum() / total)


x_values = (14.0, x_double, x_example)
network = []
for sample in range(16):
    sites = rng.random((network_count, 3)) * network_edge
    delta = sites[:, None, :] - sites[None, :, :]
    delta -= network_edge * np.round(delta / network_edge)
    length = np.sqrt((delta**2).sum(axis=2))
    along = delta[:, :, 0].copy()
    network.append([solve_network(length, along, x) for x in x_values])
    if sample == 0:
        above = solve_network(length, along, x_double + 0.05)[0]
        below = solve_network(length, along, x_double - 0.05)[0]
        slope = -(above - below) / 0.1
        assert abs(slope / network[0][1][1] - 1) < 2e-3
network = np.array(network)
ln_S = network[:, :, 0].mean(axis=0)
hop = network[:, :, 1].mean(axis=0)
hop_error = network[:, 2, 1].std(ddof=1) / np.sqrt(len(network))

# The law is approximate and the samples are few, hence the tolerances.
hop_law = C_LAW / 2 + NU / x_example
assert abs(hop[2] - hop_law) < 0.05
assert abs(hop[2] - nearest_formula) > 0.2
ln_A = ln_S + C_LAW / 2 * np.array(x_values) + NU * np.log(x_values)
assert abs(ln_A[2] - ln_A[0]) < 1.0

# ---------- worked example ----------
exponent = C_LAW * spacing_nm / a_nm
rc_nm = C_LAW / 2 * spacing_nm
filling = 1 / (1 + np.exp(activation_eV / kT))
G0 = const.e * attempt_rate / kT * np.exp(-activation_eV / kT)
sigma = G0 / (spacing_nm * 1e-7) * np.exp(ln_S[2])
ratio_exponential = np.exp(exponent * (1 - 2 ** (-1 / 3)))
ratio_prefactor = ratio_exponential * 2 ** ((1 + NU) / 3)
ratio_network = 2 ** (1 / 3) * np.exp(ln_S[1] - ln_S[2])
assert abs(np.log(ratio_network / ratio_prefactor)) < 0.5

# ---------- sizes of neglected effects ----------
correlation_nm = rc_nm * exponent**NU
volt_per_nm = 0.1                       # one MV/cm in V/nm
hop_field = test_field * volt_per_nm * rc_nm / kT
block_field = test_field * volt_per_nm * correlation_nm / kT
working_hop = working_field * volt_per_nm * rc_nm / kT
a_shallow = decay_length(trap_depth_eV - width_eV / 2)
depth_effect = exponent * (1 - a_nm / a_shallow)
carrier_nm = spacing_nm * filling ** (-1 / 3)
repulsion = const.e / (4 * np.pi * const.epsilon_0 * permittivity
                       * carrier_nm * 1e-9)
thermal = const.k * temperature
band_states = 2 * (mass * thermal / (2 * np.pi * const.hbar**2)) ** 1.5
integral = quad(lambda u: np.sqrt(u) * np.exp(-u), 0, 60)[0]
band_check = ((2 * mass * thermal) ** 1.5 * integral
              / (2 * np.pi**2 * const.hbar**3))
assert abs(band_states / band_check - 1) < 1e-6
band_sigma = (const.e * band_mobility * band_states * 1e-6
              * np.exp(-(activation_eV + trap_depth_eV) / kT))
freeze_T = width_eV / (k_eV * exponent)
assert band_sigma < sigma
assert block_field < 1 and correlation_nm < film_nm

# ---------- output ----------
print(f"Double well: a from splitting = {a_from_splitting:.4f} nm")
print(f"Double well: a from depth = {a_from_depth:.4f} nm")
print(f"Mean threshold, 512 sites = {mean_s:.4f} n^(-1/3)")
print(f"Threshold width, 512 sites = {width_s:.4f} n^(-1/3)")
print(f"Mean threshold, 4096 sites = {mean_l:.4f} n^(-1/3)")
print(f"Threshold width, 4096 sites = {width_l:.4f} n^(-1/3)")
print(f"Extrapolated r_c = {rc_mc:.4f} n^(-1/3)")
print(f"Sampling error of r_c (means only) = {rc_error:.4f} n^(-1/3)")
print(f"Coefficient C = 2 r_c n^(1/3) = {C_mc:.3f}")
print(f"Critical mean link number = {4*np.pi/3*rc_mc**3:.2f}")
print(f"nu from the two widths = {nu_mc:.2f} (used: {NU})")
print(f"Mean nearest distance = {nearest_formula:.4f} n^(-1/3)")
print(f"Energy shift / W = {energy_coefficient:.3f} (law {1/6:.3f})")
print(f"Sampling error of that ratio = {energy_error:.3f}")
for x, value, mean_hop, pre in zip(x_values, ln_S, hop, ln_A):
    print(f"Network x={x:.2f}: ln S={value:.2f}, "
          f"hop={mean_hop:.3f} n^(-1/3), ln A={pre:.2f}")
print(f"Hop length by law, largest x = {hop_law:.3f} n^(-1/3)")
print(f"Sampling error of network hop = {hop_error:.3f} n^(-1/3)")
print(f"Input trap density = {density_cm3:.1e} cm^-3")
print(f"Input depth = {trap_depth_eV} eV, mass = {mass_ratio} m_e")
print(f"Input E_a = {activation_eV} eV, W = {width_eV} eV")
print(f"Input attempt rate = {attempt_rate:.0e} s^-1")
print(f"Input T = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Input relative permittivity = {permittivity}")
print(f"Input film = {film_nm:.0f} nm, field = {test_field} MV/cm")
print(f"Decay length a = {a_nm:.4f} nm")
print(f"Spacing n^(-1/3) = {spacing_nm:.3f} nm")
print(f"a n^(1/3) = {a_nm/spacing_nm:.4f}")
print(f"Critical hop r_c = {rc_nm:.3f} nm")
print(f"Exponent 1.73/(a n^(1/3)) = {exponent:.2f}")
print(f"Factor exp(-exponent) = {np.exp(-exponent):.2e}")
print(f"G0 with activation = {G0:.2e} S")
print(f"Network conductivity = {sigma:.1e} S/cm")
print(f"Current density at test field = {sigma*test_field*1e6:.1e} A/cm2")
print(f"Doubled n: exponential alone = x {ratio_exponential:.0f}")
print(f"Doubled n: with power prefactor = x {ratio_prefactor:.0f}")
print(f"Doubled n: network = x {ratio_network:.0f}")
print(f"Disorder, exponent shift W/6kT = {width_eV/(6*kT):.2f}")
print(f"Disorder, shift by percolation = {disorder_shift:.2f}")
print(f"W/6kT at {room_temperature:.0f} K = "
      f"{width_eV/(6*k_eV*room_temperature):.2f}")
print(f"W/kT equals the exponent at T = {freeze_T:.0f} K")
print(f"Depth less W/2: exponent falls by {depth_effect:.2f}")
print(f"Correlation length estimate = {correlation_nm:.0f} nm")
print(f"Network cell edge = {network_edge*spacing_nm:.0f} nm")
print(f"Test field: eF r_c/kT = {hop_field:.4f}")
print(f"Test field: eF L0/kT = {block_field:.3f}")
print(f"At {working_field} MV/cm: eF r_c/kT = {working_hop:.2f}")
print(f"Trap filling without energy spread = {filling:.2e}")
print(f"Carrier spacing without energy spread = {carrier_nm:.0f} nm")
print(f"Carrier repulsion / kT without energy spread = {repulsion/kT:.2f}")
print(f"Band conductivity (1 cm2/Vs) = {band_sigma:.1e} S/cm")
print(f"Direct tunnelling exponent 2d/a = {2*film_nm/a_nm:.0f}")
print(f"Test field / rough breakdown = {test_field/breakdown_field:.1e}")
print("finished without a failed check")
```

Output:

```
Double well: a from splitting = 0.2418 nm
Double well: a from depth = 0.2418 nm
Mean threshold, 512 sites = 0.8876 n^(-1/3)
Threshold width, 512 sites = 0.0264 n^(-1/3)
Mean threshold, 4096 sites = 0.8750 n^(-1/3)
Threshold width, 4096 sites = 0.0132 n^(-1/3)
Extrapolated r_c = 0.8624 n^(-1/3)
Sampling error of r_c (means only) = 0.0026 n^(-1/3)
Coefficient C = 2 r_c n^(1/3) = 1.725
Critical mean link number = 2.69
nu from the two widths = 1.00 (used: 0.88)
Mean nearest distance = 0.5540 n^(-1/3)
Energy shift / W = 0.161 (law 0.167)
Sampling error of that ratio = 0.012
Network x=14.00: ln S=-13.84, hop=0.937 n^(-1/3), ln A=0.59
Network x=22.67: ln S=-21.80, hop=0.906 n^(-1/3), ln A=0.56
Network x=28.56: ln S=-27.11, hop=0.898 n^(-1/3), ln A=0.55
Hop length by law, largest x = 0.896 n^(-1/3)
Sampling error of network hop = 0.007 n^(-1/3)
Input trap density = 3.0e+19 cm^-3
Input depth = 1.5 eV, mass = 0.5 m_e
Input E_a = 0.3 eV, W = 0.1 eV
Input attempt rate = 1e+12 s^-1
Input T = 400 K, kT = 0.03447 eV
Input relative permittivity = 3.0
Input film = 500 nm, field = 0.001 MV/cm
Decay length a = 0.2254 nm
Spacing n^(-1/3) = 3.218 nm
a n^(1/3) = 0.0700
Critical hop r_c = 2.784 nm
Exponent 1.73/(a n^(1/3)) = 24.70
Factor exp(-exponent) = 1.87e-11
G0 with activation = 7.72e-10 S
Network conductivity = 4.1e-15 S/cm
Current density at test field = 4.1e-12 A/cm2
Doubled n: exponential alone = x 163
Doubled n: with power prefactor = x 252
Doubled n: network = x 255
Disorder, exponent shift W/6kT = 0.48
Disorder, shift by percolation = 0.44
W/6kT at 300 K = 0.64
W/kT equals the exponent at T = 47 K
Depth less W/2: exponent falls by 0.42
Correlation length estimate = 47 nm
Network cell edge = 30 nm
Test field: eF r_c/kT = 0.0081
Test field: eF L0/kT = 0.136
At 0.3 MV/cm: eF r_c/kT = 2.42
Trap filling without energy spread = 1.66e-04
Carrier spacing without energy spread = 59 nm
Carrier repulsion / kT without energy spread = 0.24
Band conductivity (1 cm2/Vs) = 4.6e-23 S/cm
Direct tunnelling exponent 2d/a = 4437
Test field / rough breakdown = 2.0e-04
finished without a failed check
```
